\paragraph{``Let $t_{63}$ be the life at spacing $s$.''}
The structure is a row of $N$ equal gate-to-contact segments on one die, all held at the same voltage $V$. It fails when its first segment fails, and the segments fail independently once their spacings are fixed. If every segment has the spacing $s$, the surviving fraction at time $t$ is taken to be the Weibull form
\begin{equation}
S(t\mid s)=\exp\!\left[-\left(\frac{t}{\eta(s)}\right)^{\beta}\right],
\label{eq:weibull}
\end{equation}
with a slope $\beta$ that does not depend on $s$. At $t=\eta$ the failed fraction is $1-1/\mathrm e$, so $\eta$ is the quantity called $t_{63}$. The word ``slope'' refers to a plot of $\ln[-\ln(1-F)]$ against $\ln t$, where $F=1-S$ and $\ln$ is the natural logarithm.

\paragraph{``Take $\ln t_{63}$ linear in the spacing.''}
The second premise is
\begin{equation}
\ln\eta(s)=\ln\eta_0+c\,(s-s_0),\qquad c>0,
\label{eq:linear}
\end{equation}
where $s_0$ is the mean spacing on the wafer and $\eta_0=\eta(s_0)$. In the E model $\ln\eta=A-\gamma V/s$, with $A$ and $\gamma$ constant and the field equal to $V/s$. Its derivative at $s_0$ gives
\begin{equation}
c=\frac{\gamma V}{s_0^{2}} .
\label{eq:c}
\end{equation}
The step from the E model to \eqref{eq:linear} drops curvature. Without that step,
\begin{equation}
\ln\frac{\eta(s)}{\eta_0}=\gamma V\left(\frac1{s_0}-\frac1s\right)=c\,(s-s_0)\,\frac{s_0}{s},
\label{eq:curvature}
\end{equation}
so the linear law understates the loss of $\ln\eta$ at a narrow spacing by the factor $s_0/s$. Everything below uses \eqref{eq:linear} as the law for all values of the Gaussian variable.

\paragraph{``The spacing varies.''}
Two variations have to be kept apart, because one is averaged inside each structure and the other is not. For segment $i$ of a given die write
\begin{equation}
s_i=s_0+\sigma_{\mathrm d}Z+\sigma_{\mathrm w}z_i .
\label{eq:spacing}
\end{equation}
The number $Z$ is common to all segments of the die, while each segment has its own $z_i$. All these numbers are independent Gaussian variables of mean 0 and variance 1. Thus $\sigma_{\mathrm d}$ is the die-to-die standard deviation and $\sigma_{\mathrm w}$ the standard deviation within a structure. Each die carries one structure.

\paragraph{``Variation within the line keeps the slope.''}
Set $Z=0$ first. A uniform structure survives if all its $N$ segments do, so \eqref{eq:weibull} is the $N$th power of the survival of one segment. One segment of spacing $s_i$ therefore survives with probability $\exp[-(1/N)(t/\eta(s_i))^\beta]$. The product over the segments is
\begin{equation}
S(t)=\exp\!\left[-\left(\frac{t}{\eta_0}\right)^{\beta}M_N\right],\qquad
M_N=\frac1N\sum_{i=1}^{N}\mathrm e^{-a_{\mathrm w}z_i},\qquad a_{\mathrm w}=\beta c\,\sigma_{\mathrm w}.
\label{eq:product}
\end{equation}
Time enters through $t^\beta$ alone, whatever the set of $z_i$, and this is why the slope stays $\beta$. The spacings act on the scale through $M_N$.

\paragraph{``Averaging gives the shifted $t_{63}$.''}
The average needed is that of an exponential over a Gaussian. Completing the square, $-az-z^2/2=a^2/2-(z+a)^2/2$, gives
\begin{equation}
\left\langle \mathrm e^{-az}\right\rangle=\int_{-\infty}^{\infty}\mathrm e^{-az}\,\frac{\mathrm e^{-z^2/2}}{\sqrt{2\pi}}\,dz=\mathrm e^{a^2/2}.
\label{eq:gauss}
\end{equation}
By the law of large numbers $M_N$ tends to $\mathrm e^{a_{\mathrm w}^2/2}$ as $N$ grows. The new scale $\eta_1$ satisfies $\eta_1^{-\beta}=\eta_0^{-\beta}\mathrm e^{a_{\mathrm w}^2/2}$. Taking the power $-1/\beta$ and inserting $a_{\mathrm w}$,
\begin{equation}
\eta_1=\eta_0\exp\!\left(-\frac{\beta c^2\sigma_{\mathrm w}^2}{2}\right).
\label{eq:within}
\end{equation}
One factor $\beta$ survives in the exponent: $a_{\mathrm w}^2$ brings two, and the root removes one. The shift is towards shorter life because the gain of hazard at a narrow segment exceeds the loss at an equally wide one.

\paragraph{``For a long line.''}
The length needed follows from the variance of $M_N$. By \eqref{eq:gauss} with $2a$ in place of $a$, the mean square of $\mathrm e^{-az}$ is $\mathrm e^{2a^2}$. The variance of one term is then $\mathrm e^{2a^2}-\mathrm e^{a^2}$, and the relative standard deviation of the mean of $N$ independent terms is
\begin{equation}
r=\sqrt{\frac{\mathrm e^{a_{\mathrm w}^2}-1}{N}} .
\label{eq:finite}
\end{equation}
Since $t_{63}$ is proportional to $M_N^{-1/\beta}$, its logarithm scatters between structures by $r/\beta$ to first order in $r$. Equation \eqref{eq:within} is the limit $r\to0$, which is used from here on.

\paragraph{``Now let the dies differ.''}
A nonzero $Z$ multiplies every segment's $\eta$ by the same factor $\mathrm e^{c\sigma_{\mathrm d}Z}$. The structure on that die is again Weibull with slope $\beta$, and its scale is $\eta_1\mathrm e^{c\sigma_{\mathrm d}Z}$. For its failure time $T$ define
\begin{equation}
W=\left(\frac{T}{\eta_1\mathrm e^{c\sigma_{\mathrm d}Z}}\right)^{\beta}.
\label{eq:W}
\end{equation}
For fixed $Z$ the probability of $W>w$ is $\mathrm e^{-w}$. This does not contain $Z$, so $W$ and $Z$ are independent. Taking the logarithm of \eqref{eq:W},
\begin{equation}
\ln T=\ln\eta_1+c\,\sigma_{\mathrm d}Z+\frac1\beta\ln W .
\label{eq:sum}
\end{equation}
The failure times of the wafer are thus the sum, on a logarithmic axis, of a Gaussian part and a Weibull part.

\paragraph{``The variance of the Weibull part is well known.''}
It follows from the moments $\langle W^k\rangle=\int_0^\infty w^k\mathrm e^{-w}dw=\Gamma(1+k)$. Because $W^k=\mathrm e^{k\ln W}$, the function $\ln\Gamma(1+k)$ generates the cumulants of $\ln W$. Its first two derivatives at $k=0$ are the mean and the variance:
\begin{equation}
\langle\ln W\rangle=-C,\qquad \operatorname{var}(\ln W)=\frac{\pi^2}{6},
\label{eq:gumbel}
\end{equation}
where $C$ is Euler's constant. Independence lets the variances in \eqref{eq:sum} add:
\begin{equation}
\operatorname{var}(\ln T)=c^2\sigma_{\mathrm d}^2+\frac{\pi^2}{6\beta^2}.
\label{eq:var}
\end{equation}

\paragraph{``The apparent slope is smaller.''}
An apparent slope needs a definition, since the mixed population is not Weibull, as shown further on. Here $\beta_{\mathrm{app}}$ is the slope of the Weibull distribution that has the same variance of $\ln T$. That distribution has the variance $\pi^2/(6\beta_{\mathrm{app}}^2)$. Equating this to \eqref{eq:var} and multiplying by $6/\pi^2$,
\begin{equation}
\frac1{\beta_{\mathrm{app}}^2}=\frac1{\beta^2}+\frac{6\,c^2\sigma_{\mathrm d}^2}{\pi^2}.
\label{eq:app}
\end{equation}
The within-structure deviation $\sigma_{\mathrm w}$ is absent, because it has already been absorbed in $\eta_1$. Matching the mean of $\ln T$ as well fixes the scale of the fitted distribution:
\begin{equation}
\ln\eta_{\mathrm{app}}=\ln\eta_1+C\left(\frac1{\beta_{\mathrm{app}}}-\frac1\beta\right).
\label{eq:etaapp}
\end{equation}

\paragraph{``The tail has the old slope.''}
Put $x=(t/\eta_1)^\beta$, $a=\beta c\sigma_{\mathrm d}$ and $Y=\mathrm e^{-aZ}$. The failed fraction of the wafer is
\begin{equation}
F(t)=\left\langle1-\mathrm e^{-xY}\right\rangle .
\label{eq:mix}
\end{equation}
For $y\ge0$ one has $y-y^2/2\le1-\mathrm e^{-y}\le y$. The right-hand inequality follows by integrating $\mathrm e^{-y}\le1$ from 0, and the left-hand one by integrating $\mathrm e^{-y}\ge1-y$. With $y=xY$, $\langle Y\rangle=\mathrm e^{a^2/2}$ and $\langle Y^2\rangle=\mathrm e^{2a^2}$, the average becomes
\begin{equation}
F_1\left(1-\tfrac12F_1\mathrm e^{a^2}\right)\le F\le F_1,\qquad
F_1=\left(\frac{t}{\eta_1}\right)^{\beta}\mathrm e^{a^2/2}.
\label{eq:bounds}
\end{equation}
Hence $F/F_1\to1$ as $t\to0$, and $F_1$ is a power of $t$ with exponent $\beta$. The bound also says where the tail begins: $F_1$ overstates $F$ by a small fraction once $F_1$ is small against $2\mathrm e^{-a^2}$. A wider die-to-die distribution pushes that point to lower percentiles.

Solving $F_1=F$ for the time gives the tail law
\begin{equation}
t_{\mathrm{tail}}(F)=\eta_1\exp\!\left(-\frac{\beta c^2\sigma_{\mathrm d}^2}{2}\right)F^{1/\beta}.
\label{eq:tail}
\end{equation}
The exponential has the same form as in \eqref{eq:within}. In the tail the two variances therefore act through their sum $\sigma_{\mathrm w}^2+\sigma_{\mathrm d}^2$.

\paragraph{``Between the tail and the bulk the plot bends.''}
Let $K(x)=-\ln\langle\mathrm e^{-xY}\rangle$, which is $-\ln(1-F)$. The local slope of the plot is
\begin{equation}
b=\frac{d\ln K}{d\ln t}=\beta\,\frac{xK'(x)}{K(x)},\qquad
K'(x)=\frac{\langle Y\mathrm e^{-xY}\rangle}{\langle\mathrm e^{-xY}\rangle}.
\label{eq:slope}
\end{equation}
The second derivative $K''$ is minus the variance of $Y$ under the weight $\mathrm e^{-xY}$, which is negative for $\sigma_{\mathrm d}>0$. A concave function lies below its tangents, so at the origin $0=K(0)<K(x)-xK'(x)$. This gives $b<\beta$ at every $t>0$. As $x\to0$ both $K'$ and $K/x$ tend to $\langle Y\rangle$, and $b\to\beta$. The plot is therefore not straight, and the mixed population is not Weibull.

\paragraph{``Extrapolate with care.''}
The fitted distribution reaches the fraction $F$ at
\begin{equation}
t_{\mathrm{fit}}(F)=\eta_{\mathrm{app}}\left[-\ln(1-F)\right]^{1/\beta_{\mathrm{app}}}.
\label{eq:fit}
\end{equation}
For small $F$ the bracket may be replaced by its leading term $F$. Equations \eqref{eq:etaapp}, \eqref{eq:tail} and \eqref{eq:fit} then combine to
\begin{equation}
\ln\frac{t_{\mathrm{tail}}}{t_{\mathrm{fit}}}=\left(\frac1{\beta_{\mathrm{app}}}-\frac1\beta\right)\left(\ln\frac1F-C\right)-\frac{\beta c^2\sigma_{\mathrm d}^2}{2}.
\label{eq:ratio}
\end{equation}
The first bracket is positive by \eqref{eq:app}, so the right-hand side grows without bound as $F\to0$. At sufficiently low percentiles the fitted line predicts failure too early.

\paragraph{``Which spacings decide the tail?''}
In the tail the mean hazard is the average of $\mathrm e^{-\beta cu}$ over the total deviation $u=s-s_0$, whose variance is $\sigma_{\mathrm w}^2+\sigma_{\mathrm d}^2$. The completed square behind \eqref{eq:gauss} shows that the weighted distribution is again Gaussian with the same variance, but centred at
\begin{equation}
s_*=s_0-\beta c\left(\sigma_{\mathrm w}^2+\sigma_{\mathrm d}^2\right).
\label{eq:centre}
\end{equation}
The linear law \eqref{eq:linear} has to describe the life around $s_*$, and not just around $s_0$.

\paragraph{``Example: gate-to-contact spacing across a wafer.''}
A model wafer has a mean spacing of 20 nm and is stressed at 10 V. The standard deviations are 0.5 nm within a structure and 0.8 nm from die to die, and each structure has 10000 segments. Assumed parameters of the model are $\gamma=$ 40 nm/V, $\beta=$ 1.5 and $\eta_0=$ 8000 s.

Equation \eqref{eq:c} gives $c=$ 1.00 nm$^{-1}$. The variation within the structure lowers $t_{63}$ from $\eta_0$ to $\eta_1=$ 6630 s and leaves the slope alone. The relative scatter of $M_N$ is $r=$ 0.869\%. The resulting scatter $r/\beta$ of $\ln t_{63}$ is less than a hundredth of the die-to-die spread $c\sigma_{\mathrm d}=$ 0.800, so the limit of a long row serves here.

The die-to-die variation lowers the slope from 1.5 to $\beta_{\mathrm{app}}=$ 1.10. The local slope \eqref{eq:slope} is 0.961 at $t=\eta_1$, below $\beta_{\mathrm{app}}$. At the time when 0.01\% of the structures have failed by the tail law it is 1.50, which agrees with $\beta$ to within one part in a thousand.

For that fraction the tail law \eqref{eq:tail} gives 8.84 s. The bound \eqref{eq:bounds} limits the relative error in the failed fraction to 0.021\%. The fitted line \eqref{eq:fit} gives 1.70 s, which is too short by a factor of 5.19.

The spacings that decide the tail are centred at $s_*=$ 18.7 nm. There the E model with its curvature kept, equation \eqref{eq:curvature}, has a loss of $\ln t_{63}$ that is 7.2\% larger than the linear law has. The times quoted are those of the linear law.